# The SCAN iso-orbital indicator for hydrogen and the uniform electron gas: a numerical check

```python
"""
Result under test: the iso-orbital indicator of the SCAN functional,
    alpha = (tau - tau_W) / tau_unif,
is 0 for the hydrogen ground state and 1 for the uniform electron gas.
Symbols (Hartree atomic units):
    n        electron density;  zeta = (n_up - n_down)/n
    tau      (1/2) sum of |grad psi|^2 over occupied spin orbitals
    tau_W    |grad n|^2 / (8 n), the von Weizsaecker kinetic energy density
    tau_unif kinetic energy density of a uniform gas of the same n and zeta
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad
from pyscf.dft import libxc


def spin_factor(zeta):
    return ((1 + zeta) ** (5 / 3) + (1 - zeta) ** (5 / 3)) / 2


def uniform_tau(n, zeta):
    return 0.3 * (3 * np.pi**2) ** (2 / 3) * n ** (5 / 3) * spin_factor(zeta)


def gradient(f, point, h=1e-3):
    """Fourth-order central differences along x, y, z."""
    parts = []
    for step in h * np.eye(3):
        near = f(point + step) - f(point - step)
        far = f(point + 2 * step) - f(point - 2 * step)
        parts.append((8 * near - far) / (12 * h))
    return np.array(parts)


def laplacian(f, point, h=1e-2):
    total = 0.0
    for step in h * np.eye(3):
        near = f(point + step) + f(point - step)
        far = f(point + 2 * step) + f(point - 2 * step)
        total += (16 * near - far - 30 * f(point)) / (12 * h**2)
    return total


def local_quantities(spin_orbitals, point):
    """n, tau and tau_W; orbitals and density are differentiated separately."""
    def density(p):
        return sum(abs(psi(p)) ** 2 for psi in spin_orbitals)
    n = density(point)
    tau = 0.5 * sum(np.sum(abs(gradient(psi, point)) ** 2)
                    for psi in spin_orbitals)
    tau_w = np.sum(gradient(density, point) ** 2) / (8 * n)
    return n, tau, tau_w


def hydrogen_1s(p):
    return np.exp(-np.linalg.norm(p)) / np.sqrt(np.pi)


direction = np.array([1.0, 2.0, 2.0]) / 3

# Symbolic check for hydrogen at a general point
x, y, z = sp.symbols("x y z", positive=True)
radius = sp.sqrt(x**2 + y**2 + z**2)
psi_symbolic = sp.exp(-radius) / sp.sqrt(sp.pi)
n_symbolic = psi_symbolic**2
tau_symbolic = sum(sp.diff(psi_symbolic, q) ** 2 for q in (x, y, z)) / 2
tau_w_symbolic = sum(sp.diff(n_symbolic, q) ** 2
                     for q in (x, y, z)) / (8 * n_symbolic)
assert sp.simplify(tau_symbolic - tau_w_symbolic) == 0
assert sp.simplify(tau_symbolic / n_symbolic - sp.Rational(1, 2)) == 0

print("HYDROGEN GROUND STATE (finite differences, atomic units)")
for r in (0.5, 1.0, 2.0, 4.0):
    n, tau, tau_w = local_quantities([hydrogen_1s], r * direction)
    alpha = (tau - tau_w) / uniform_tau(n, 1.0)
    assert abs(alpha) < 1e-8
    print(f"r = {r:.1f} bohr: n = {n:.4e}, tau = {tau:.4e}, "
          f"tau_W = {tau_w:.4e}")
    print(f"   tau_unif = {uniform_tau(n, 1.0):.4e}, "
          f"|alpha| below 1e-8: {abs(alpha) < 1e-8}")

# Growth of tau_W/tau_unif in the tail
prefactor = (5 / 3) / (6 * np.pi) ** (2 / 3)
print(f"prefactor of exp(4r/3) in tau_W/tau_unif = {prefactor:.4f}")
for r in (1.0, 4.0, 8.0):
    n, tau, tau_w = local_quantities([hydrogen_1s], r * direction)
    ratio = tau_w / uniform_tau(n, 1.0)
    assert abs(ratio / (prefactor * np.exp(4 * r / 3)) - 1) < 1e-7
    false_alpha = (tau * (1 + 1e-4) - tau_w) / uniform_tau(n, 1.0)
    print(f"r = {r:.1f} bohr: tau_W/tau_unif = {ratio:.4g}; "
          f"alpha if tau is 0.01 % too large = {false_alpha:.3g}")

# The Laplacian form of the kinetic energy density gives another alpha
point = 2.0 * direction
n = hydrogen_1s(point) ** 2
tau_laplacian = -0.5 * hydrogen_1s(point) * laplacian(hydrogen_1s, point)
assert abs(tau_laplacian - (1 / 2.0 - 0.5) * n) < 1e-7 * n
alpha_laplacian = (tau_laplacian - n / 2) / uniform_tau(n, 1.0)
assert alpha_laplacian < -1
integral_gradient = quad(
    lambda r: 4 * r**2 * np.exp(-2 * r) * 0.5, 0, 40)[0]
integral_laplacian = quad(
    lambda r: 4 * r**2 * np.exp(-2 * r) * (1 / r - 0.5), 0, 40)[0]
assert abs(integral_gradient - integral_laplacian) < 1e-8
print(f"kinetic energy from either form = {integral_gradient:.4f} hartree")
print(f"alpha at r = 2 bohr with Laplacian form = {alpha_laplacian:.3f}")


# Any real single orbital gives zero; a current-carrying one does not
def lopsided_gaussian(p):
    return (1 + 0.3 * p[0]) * np.exp(-0.4 * p @ p - 0.2 * p[1] ** 2)


def hydrogen_2p_plus(p):
    return ((p[0] + 1j * p[1]) * np.exp(-np.linalg.norm(p) / 2)
            / (8 * np.sqrt(np.pi)))


test_point = np.array([0.7, -0.4, 0.9])
n, tau, tau_w = local_quantities([lopsided_gaussian], test_point)
assert abs(tau - tau_w) / uniform_tau(n, 1.0) < 1e-8
test_point = np.array([2.0, 0.0, 0.0])
n, tau, tau_w = local_quantities([hydrogen_2p_plus], test_point)
expected_excess = n / (2 * (test_point[0] ** 2 + test_point[1] ** 2))
assert abs((tau - tau_w) / expected_excess - 1) < 1e-7
alpha_current = (tau - tau_w) / uniform_tau(n, 1.0)
assert alpha_current > 0.1
print(f"2p, m = 1 orbital at x = 2 bohr, y = z = 0: "
      f"alpha = {alpha_current:.3f}")

# Infinite uniform gas: integrate over the occupied wave vectors
r_s = 2.0
n_gas = 3 / (4 * np.pi * r_s**3)
print("UNIFORM ELECTRON GAS (atomic units)")
print(f"r_s = {r_s:.1f} bohr, n = {n_gas:.5f} bohr^-3, "
      f"k_F (zeta = 0) = {(3 * np.pi**2 * n_gas) ** (1 / 3):.4f} bohr^-1")
for zeta in (0.0, 0.5, 1.0):
    tau_gas = 0.0
    density_sum = 0.0
    for sign in (1, -1):
        n_spin = n_gas * (1 + sign * zeta) / 2
        k_spin = (6 * np.pi**2 * n_spin) ** (1 / 3)
        density_sum += quad(lambda k: k**2 / (2 * np.pi**2), 0, k_spin)[0]
        tau_gas += quad(lambda k: k**4 / (4 * np.pi**2), 0, k_spin)[0]
    assert abs(density_sum / n_gas - 1) < 1e-10
    alpha = tau_gas / uniform_tau(n_gas, zeta)
    alpha_no_factor = tau_gas / uniform_tau(n_gas, 0.0)
    assert abs(alpha - 1) < 1e-10
    print(f"zeta = {zeta:.1f}: tau = {tau_gas:.6f} hartree/bohr^3, "
          f"alpha = {alpha:.6f}, without d_s = {alpha_no_factor:.4f}")

# Closed shells of doubly occupied plane waves in a periodic box of side 1
axis = np.arange(-30, 31)
squares = (axis[:, None, None] ** 2 + axis[None, :, None] ** 2
           + axis[None, None, :] ** 2).ravel()
box_alpha = {}
print("PERIODIC BOX, unpolarized closed shells")
for largest_square in (0, 1, 25, 900):
    filled = squares[squares <= largest_square]
    electrons = 2 * len(filled)
    tau_box = np.sum((2 * np.pi) ** 2 * filled.astype(float))
    box_alpha[largest_square] = tau_box / uniform_tau(electrons, 0.0)
    print(f"{electrons} electrons: alpha = {box_alpha[largest_square]:.6f}")
assert box_alpha[0] == 0
assert abs(box_alpha[900] - 1) < 1e-3

# Same 14-electron box from the orbitals themselves at an arbitrary point
side = 10.0
waves = [np.zeros(3)] + [s * e for e in np.eye(3) for s in (1, -1)]
plane_waves = [lambda p, m=m: np.exp(2j * np.pi * (m @ p) / side)
               / side**1.5 for m in waves]
n, tau, tau_w = local_quantities(2 * plane_waves, np.array([1.3, 2.1, 4.7]))
assert tau_w / uniform_tau(n, 0.0) < 1e-10
assert abs((tau - tau_w) / uniform_tau(n, 0.0) - box_alpha[1]) < 1e-7


# Consequence for SCAN exchange
def scan_exchange_per_electron(n, slope, tau):
    zero = np.zeros_like(n)
    rho = np.array([n, slope, zero, zero, zero, tau])
    return libxc.eval_xc("SCAN,", rho, spin=0, deriv=1)[0]


nodes, weights = np.polynomial.legendre.leggauss(200)
r_grid = 7.5 * (nodes + 1)
r_weights = 7.5 * weights
n_h = np.exp(-2 * r_grid) / np.pi
shell = 4 * np.pi * r_grid**2 * r_weights
# Spin scaling: the polarized atom is treated through the doubled density
doubled_tau = {0: n_h, 1: n_h + uniform_tau(2 * n_h, 0.0)}
scan_energy = {
    a: np.sum(shell * n_h
              * scan_exchange_per_electron(2 * n_h, -4 * n_h, t))
    for a, t in doubled_tau.items()}


def enclosed_charge(r):
    return quad(lambda q: 4 * q**2 * np.exp(-2 * q), 0, r)[0]


exact_exchange = -quad(
    lambda r: 4 * r * np.exp(-2 * r) * enclosed_charge(r), 0, 25)[0]
assert abs(exact_exchange + 5 / 16) < 1e-7
assert abs(scan_energy[0] - exact_exchange) < 1e-3
assert abs(scan_energy[1] - exact_exchange) > 1e-2
print("SCAN EXCHANGE")
print(f"hydrogen, exact exchange = {exact_exchange:.5f} hartree")
print(f"hydrogen density, SCAN with alpha = 0: {scan_energy[0]:.5f} hartree")
print(f"hydrogen density, alpha forced to 1: {scan_energy[1]:.5f} hartree")

gas_density = np.array([n_gas])
scan_gas = scan_exchange_per_electron(
    gas_density, np.zeros(1), uniform_tau(gas_density, 0.0))[0]
local_gas = -0.75 * (3 * n_gas / np.pi) ** (1 / 3)
assert abs(scan_gas - local_gas) < 1e-6
print(f"uniform gas, SCAN exchange = {scan_gas:.6f} hartree per electron")
print(f"uniform gas, local formula = {local_gas:.6f} hartree per electron")

print("all assertions hold")
```

Printed output:

```
HYDROGEN GROUND STATE (finite differences, atomic units)
r = 0.5 bohr: n = 1.1710e-01, tau = 5.8550e-02, tau_W = 5.8550e-02
   tau_unif = 1.2775e-01, |alpha| below 1e-8: True
r = 1.0 bohr: n = 4.3079e-02, tau = 2.1539e-02, tau_W = 2.1539e-02
   tau_unif = 2.4128e-02, |alpha| below 1e-8: True
r = 2.0 bohr: n = 5.8300e-03, tau = 2.9150e-03, tau_W = 2.9150e-03
   tau_unif = 8.6075e-04, |alpha| below 1e-8: True
r = 4.0 bohr: n = 1.0678e-04, tau = 5.3391e-05, tau_W = 5.3391e-05
   tau_unif = 1.0954e-06, |alpha| below 1e-8: True
prefactor of exp(4r/3) in tau_W/tau_unif = 0.2353
r = 1.0 bohr: tau_W/tau_unif = 0.8927; alpha if tau is 0.01 % too large = 8.93e-05
r = 4.0 bohr: tau_W/tau_unif = 48.74; alpha if tau is 0.01 % too large = 0.00487
r = 8.0 bohr: tau_W/tau_unif = 1.01e+04; alpha if tau is 0.01 % too large = 1.01
kinetic energy from either form = 0.5000 hartree
alpha at r = 2 bohr with Laplacian form = -3.387
2p, m = 1 orbital at x = 2 bohr, y = z = 0: alpha = 1.417
UNIFORM ELECTRON GAS (atomic units)
r_s = 2.0 bohr, n = 0.02984 bohr^-3, k_F (zeta = 0) = 0.9596 bohr^-1
zeta = 0.0: tau = 0.008243 hartree/bohr^3, alpha = 1.000000, without d_s = 1.0000
zeta = 0.5: tau = 0.009400 hartree/bohr^3, alpha = 1.000000, without d_s = 1.1403
zeta = 1.0: tau = 0.013086 hartree/bohr^3, alpha = 1.000000, without d_s = 1.5874
PERIODIC BOX, unpolarized closed shells
2 electrons: alpha = 0.000000
14 electrons: alpha = 1.014446
1030 electrons: alpha = 1.001284
226162 electrons: alpha = 1.000006
SCAN EXCHANGE
hydrogen, exact exchange = -0.31250 hartree
hydrogen density, SCAN with alpha = 0: -0.31250 hartree
hydrogen density, alpha forced to 1: -0.27662 hartree
uniform gas, SCAN exchange = -0.229083 hartree per electron
uniform gas, local formula = -0.229083 hartree per electron
all assertions hold
```
